# Choosing the electron-number update at constant gate potential across a band edge

## What goes wrong with the obvious update

A calculation at fixed gate voltage must find the number of electrons in the cell. The obvious method solves the electronic structure at a trial number, compares the resulting Fermi level with the target, and corrects the number by the differential capacitance times the mismatch. For a metal this works well. For a gated semiconducting monolayer it can fail without limit. Take a layer with a 4 eV gap on 5 nm of oxide, start it with $10^{13}$ electrons per cm², and ask for 1 V, which puts the Fermi level inside the gap. The loop then jumps between a heavily electron-doped and a heavily hole-doped layer, and 100 steps do not end it.

The capacitance is correct. The fault lies in the variable to which the Newton step is applied. The setting discussed here is that choice: add the step to the electron number (the direct update), or convert it to a shift of the Fermi level and refill the bands (the refilled update).

## What is held fixed, and what the energies mean

A charged periodic cell needs a counter-charge and an energy zero. Here the counter-charge sits on a metallic gate plane, and energies are referred to the gate's Fermi level. Let $x$ be the number of excess electrons per area, negative for holes. By Gauss's law the field is confined between gate and layer, where its magnitude is $ex/(\varepsilon_0\varepsilon_r)$. Across an oxide of thickness $d$, an electron in the layer is therefore raised in energy by

$$\frac{e^2xd}{\varepsilon_0\varepsilon_r}=\frac{x}{C_g},\qquad C_g=\frac{\varepsilon_0\varepsilon_r}{e^2d}.$$

Capacitances in this text are numbers per area and energy; multiplication by $e^2$ gives the usual ones.

Let $\varphi$ be the layer's Fermi level measured from its own midgap. The electrochemical potential relative to the gate is

$$\mu(x)=\varphi(x)+\frac{x}{C_g}.$$

A positive gate voltage $V$ lowers the gate's Fermi level by $eV$ relative to the layer's, so the condition to be met is $\mu=\mu_t$ with $\mu_t=eV$. The zero of $V$ is chosen so that a neutral layer with its Fermi level at midgap needs no voltage; a difference of work functions would only shift $V$.

The same $\mu$ follows from the free energy per area, $F=F_b+x^2/(2C_g)$. With $F_b=\omega+\varphi x$ and $d\omega=-x\,d\varphi$, one finds $dF_b=\varphi\,dx$, hence $dF/dx=\varphi+x/C_g$. Numerical differences of $F$ at $x=\pm5\times10^{12}$ cm⁻² reproduce $\mu$ within $10^{-4}$ eV.

## Band filling and differential capacitance

Assume rigid parabolic bands. In two dimensions a band of mass $m$, with two spins and one valley, has the constant density of states $D=m/(\pi\hbar^2)$. Let the edges be $E_c$ and $E_v$, with densities of states $D_c$ and $D_v$. With $u=(E-\varphi)/kT$, the electron density is

$$n=D_ckT\int_{(E_c-\varphi)/kT}^{\infty}\frac{du}{e^u+1}.$$

Since $\frac{d}{du}\ln(1+e^{-u})=-1/(e^u+1)$, the integral is elementary. The holes follow in the same way, and $x=n-p$ gives

$$x(\varphi)=D_ckT\ln\!\left(1+e^{(\varphi-E_c)/kT}\right)-D_vkT\ln\!\left(1+e^{(E_v-\varphi)/kT}\right).$$

Its derivative is the quantum capacitance,

$$C_q=\frac{dx}{d\varphi}=D_cf_c+D_vf_v,$$

where $f_c=1/(1+e^{(E_c-\varphi)/kT})$ and $f_v=1/(1+e^{(\varphi-E_v)/kT})$. Because $d\varphi/dx=1/C_q$,

$$\frac{d\mu}{dx}=\frac1C,\qquad \frac1C=\frac1{C_g}+\frac1{C_q}.$$

This is positive, so $\mu(x)$ rises steadily and the solution is unique. Well inside a band $C_q\gg C_g$ here, and $C$ is close to the gate value. In the gap $C_q$ is exponentially small, and so is $C$.

## Why the direct update fails

The direct update is Newton's method for $\mu(x)=\mu_t$:

$$x'=x+C(x)\,[\mu_t-\mu(x)].$$

**From a doped start into the gap.** When the electrons are degenerate, $x=D_c(\varphi-E_c)$, so $\mu=E_c+x/C_c$ with $1/C_c=1/C_g+1/D_c$. Inserting this gives

$$x'=x+C_c\left(\mu_t-E_c-\frac{x}{C_c}\right)=C_c(\mu_t-E_c).$$

For a target in the gap this is negative: the tangent to the electron branch crosses the target on the hole side. If the holes there are degenerate too, $\mu=E_v+x/C_v$ with $1/C_v=1/C_g+1/D_v$, and the next step gives $C_v(\mu_t-E_v)>0$. The loop is back on the electron branch, and the two values repeat:

$$x_-=-C_c(E_c-\mu_t),\qquad x_+=C_v(\mu_t-E_v).$$

**From neutrality into a band.** In the lower conduction tail $x\simeq D_ckTe^{(\varphi-E_c)/kT}$, so $C_q=x/kT$. While $C_q\ll C_g$, also $C\simeq C_q$, and

$$\frac{x'}{x}=1+\frac{\mu_t-\mu}{kT}.$$

The density grows by a large factor, but the Fermi level rises merely by $kT$ times the logarithm of that factor. The loop does converge. On the electron side $x(\varphi)$ is convex, so its inverse $\varphi(x)$ is concave, and so is $\mu(x)$. Tangents to a concave curve lie above it, so an iterate that starts below the root approaches it from below without overshooting. The price is the number of steps.

For targets deep in the gap, a fixed damping factor $\alpha$ on the direct step does not remove the difficulty cheaply. For a gap target approached from higher density, the low-density factor becomes $1-\alpha|\mu_t-\mu|/kT$. To keep the sign of $x$ one needs $\alpha<kT/|\mu_t-\mu|$, about 0.01 for a mismatch of 2 eV at room temperature. From the doped start with a 1 V target, $\alpha=0.05$ still fails and $\alpha=0.025$ needs about 920 steps. Near the edge damping is cheaper: at 1.9 V, $\alpha=0.5$ converges in 33 steps.

## The refilled update

Keep the Newton step $\delta x=C(\mu_t-\mu)$, but read it as a change of Fermi level, $\delta\varphi=\delta x/C_q$. Since $C/C_q=C_g/(C_g+C_q)$,

$$\delta\varphi=\frac{\mu_t-\mu}{1+C_q/C_g}.$$

The next electron number is $x(\varphi+\delta\varphi)$, found by refilling the bands. To first order it equals $x+\delta x$, so the two updates agree for small steps. For large ones they differ because refilling respects the exponential form of the band tail.

The procedure is:

1. At the current $\varphi$, compute $x$, $C_q$ and $\mu=\varphi+x/C_g$.
2. Stop if $|\mu_t-\mu|$ is below the tolerance.
3. Otherwise add $\delta\varphi$ to $\varphi$ and return to the first step.

A solver that works at fixed electron number receives $x(\varphi+\delta\varphi)$ as its next input.

### Why it converges from any start in this model

The update is Newton's method for

$$H(\varphi)=\varphi+\frac{x(\varphi)}{C_g}-\mu_t,\qquad H'=1+\frac{C_q}{C_g}\ge1.$$

The slope cannot become small, however empty the gap. What remains is the curvature, $H''=x''/C_g$, with

$$x''=\frac{D_c}{4kT}\,\mathrm{sech}^2\frac{\varphi-E_c}{2kT}-\frac{D_v}{4kT}\,\mathrm{sech}^2\frac{\varphi-E_v}{2kT}.$$

The logarithm of the ratio of the first term to the second has the derivative

$$\frac1{kT}\left[\tanh\frac{\varphi-E_v}{2kT}-\tanh\frac{\varphi-E_c}{2kT}\right]>0,$$

because $E_v<E_c$. The ratio passes 1 at most once, so $H$ has at most one inflection $\varphi_i$, concave below and convex above.

Suppose the root $\varphi_*$ lies above $\varphi_i$. There are three kinds of start.

- Above the root, the tangent lies below the convex curve, so its zero lies between the root and the start. The iterates fall monotonically. Their limit must have a vanishing step, so it is the root.
- Between $\varphi_i$ and the root, the same property of the tangent sends the next iterate to the root or beyond it, which is the first case.
- Below $\varphi_i$, $H$ is negative and each step goes up. Since $H'\ge1$, $|H|\ge\varphi_*-\varphi_i$ there, while $H'\le1+(D_c+D_v)/C_g$. The steps have a minimum size, so the inflection is passed after finitely many.

A root below $\varphi_i$ is the mirror image. If the root is at the inflection, or there is none, the monotonic argument applies directly.

### How fast it finishes

Let $\epsilon=\varphi-\varphi_*$ be small, with derivatives taken at the root. Then $H\simeq H'\epsilon+\tfrac12H''\epsilon^2$ and the local slope is $H'+H''\epsilon$, so

$$\epsilon'=\epsilon-\frac{H'\epsilon+\frac12H''\epsilon^2}{H'+H''\epsilon}\simeq\frac{H''}{2H'}\epsilon^2=\frac{x''}{2(C_g+C_q)}\,\epsilon^2.$$

This expansion needs $|\epsilon|\ll kT$, the energy over which $C_q$ changes at an edge.

## Worked example: crossing the conduction edge

Take $E_c=2$ eV, $E_v=-2$ eV, electron mass 0.25 and hole mass 1.5 free-electron masses, $d=5.0$ nm, $\varepsilon_r=9$ and $kT=0.02585$ eV (300 K). In units of $10^{12}$ cm⁻² eV⁻¹, $D_c=104.43$, $D_v=626.60$ and $C_g=9.947$. The last is 1.594 µF/cm².

**The refilled loop at 3 V.** Start at the neutral level, $\varphi=0.023$ eV. With $C_q$ negligible, the first step moves $\varphi$ by the full mismatch, to 3.000 eV. This is 1 eV inside the band, where $x/C_g=104.43/9.947=10.50$ eV. The mismatch is now $-10.50$ eV and the slope is $1+10.50=11.50$, so

$$\varphi=3.000-\frac{10.50}{11.50}=2.087\ \mathrm{eV}.$$

The next value is 2.0861 eV, and the loop stops after four steps. The density is $9.09\times10^{12}$ cm⁻². As a check, $9.091/9.947=0.914$ eV of oxide drop plus 2.086 eV gives 3.000 eV.

**Across the edge.** Both loops below start from $10^{13}$ cm⁻², with a tolerance of $10^{-10}$ eV on $\mu_t-\mu$.

| $V$ (V) | $n$ (cm⁻²) | $\varphi$ (eV) | refilled steps | direct steps |
|---|---|---|---|---|
| 1.0 | $4.3\times10^{-5}$ | 1.000 | 3 | fails |
| 1.9 | $4.7\times10^{10}$ | 1.895 | 6 | fails |
| 2.0 | $4.4\times10^{11}$ | 1.955 | 6 | 6 |
| 2.1 | $1.2\times10^{12}$ | 1.984 | 5 | 4 |
| 3.0 | $9.1\times10^{12}$ | 2.086 | 3 | 2 |

For the two targets above 2 V the direct update is slightly faster, because $\mu(x)$ is nearly straight inside the band. The density at 1 V is an equilibrium average, far below one electron in any real device.

From neutrality the direct loop takes 21 steps to reach 3 V. At $\varphi=1$ eV its growth factor is $1+2/0.02585=78.4$, which raises $\varphi$ by $0.02585\ln78.4=0.113$ eV. Crossing nearly 2 eV at that pace takes about 17 steps, most of the count.

**The two-cycle.** For a midgap target, $C_c=9.082$ and $C_v=9.792$ in the same units, so $x_-=-18.16$ and $x_+=19.58$ (in $10^{12}$ cm⁻²). The loop at 30 K gives these values. At 300 K it gives $-18.16$ and 19.20. The 2% difference in $x_+$ arises because the holes are not degenerate: $y=|x_-|/(D_vkT)=18.16/16.20=1.12$. Inverting the one-band filling law gives $\varphi=E_v-kT\ln(e^y-1)$, with slope $1/[D_v(1-e^{-y})]$. The tangent then meets $x=0$ at

$$E_v+kT\left[\frac{y}{1-e^{-y}}-\ln(e^y-1)\right]=E_v+0.024\ \mathrm{eV},$$

and the capacitance is 9.72. Hence $x_+=9.72\times(2-0.024)=19.2$, as found.

**Where failure sets in.** From the same doped start, all 19 targets from $-1.8$ to 1.8 V in steps of 0.2 V gave two-cycles, while $\pm2.2$, $\pm2.6$ and $\pm3.0$ V converged. A scan upward from 1.9 V in 2 mV steps first converged at 1.988 V, less than $kT/e$ below the edge value of 2 V. For this start, the failure therefore begins close to the conduction edge; for other starts the limit can lie deeper in the gap.

**Robustness of the refilled loop.** For 121 targets between $-3$ and 3 V, each started from $\varphi=-2.1$, 0 and 2.1 eV, it needed at most 9 steps and agreed with a bracketed root search. With the root placed at $E_c$, the predicted error constant is 8.12 eV⁻¹; a step from an error of 0.1 meV agreed within 1%.

## Guidance for the setting

**Use the refilled update when the target or the path may touch the gap.** The direct update is adequate when the start and the target lie well inside the same band.

**If the direct update is the one available, start between neutrality and the root.** For a target several $kT$ above $E_c$, take $x_0=C_c(\mu_t-E_c)$. The thermal Fermi level lies below the degenerate line $E_c+x/D_c$, so $\mu(x_0)<\mu_t$ and $x_0$ is on the safe side. At 3 V this gives $9.08\times10^{12}$ cm⁻², against the solution $9.09\times10^{12}$ cm⁻².

**Test convergence on the potential, not on the change in electron number.** At $\varphi=1$ eV with a 3 V target, the direct step is $77.4\times4.3\times10^{-5}=3.3\times10^{-3}$ cm⁻², which looks converged although the potential is wrong by 2 eV. The residual is a dependable measure: $H'\ge1$ implies $|\varphi-\varphi_*|\le|\mu_t-\mu|$, and $C\le C_g$ limits the density error to $C_g|\mu_t-\mu|$.

**Keep a bracket for realistic bands.** The same inequality places the root between $\varphi$ and $\varphi+\mu_t-\mu$. This holds for any rigid band structure, since $C_q\ge0$. The convergence proof does not carry over so widely: peaks in the density of states can add inflections. If a Newton step leaves the current bracket or reduces it too slowly, bisect. On a gapped honeycomb lattice (hopping 2 eV, $60\times60$ mesh), the unguarded loop converged for six targets between $-3$ and 3 V from the same three starts, in at most 10 steps. That sample is not a guarantee: over 81 targets between $-4$ and 4 V from those starts, 20 of the 243 unguarded runs did not converge within 60 steps, so on this lattice the bracket is needed.

**Store the excess, not the total.** With 8 valence electrons in a cell of 0.0887 nm², double precision loses an excess below $8.9\times10^{-16}$ electrons, or 1.0 cm⁻². Every Fermi level from neutrality up to 1.26 eV then gives the same stored total. A direct loop started at neutrality stalls, because its first step is far smaller than this. The refilled loop is not exempt if its electron number passes through a stored total: for targets of 0.5 and 1.0 V the refilled excess is rounded away and the loop returns to the neutral level each time. For such targets the excess, or $\varphi$ itself, must be carried from step to step.

## When the bands respond to the charge

In a self-consistent calculation the band edges move with doping. If they move together by $s(x)$, then $\mu=\varphi+x/C_g+s(x)$, and differentiation with respect to $\varphi$ gives

$$\frac{d\mu}{d\varphi}=1+C_q\left(\frac1{C_g}+\frac{ds}{dx}\right).$$

This replaces the denominator of $\delta\varphi$. The bracket survives while the term in parentheses is non-negative. Exchange makes $ds/dx$ negative. For a degenerate sheet at zero temperature its shift at the Fermi level is $-e^2k_F/(2\pi^2\varepsilon_0\kappa)$ with $k_F=\sqrt{2\pi n}$. With the mean permittivity $\kappa=5$ of oxide and vacuum, and no screening by the gate, this is $-0.139$ eV at 3 V. The shift is not truly rigid, since the band bottom moves by $-0.218$ eV, and screening by the gate would reduce the Fermi-level value to about $-0.12$ eV. As it varies as $\sqrt n$, $ds/dx=-0.139/(2\times9.09)=-0.0076$, against $1/C_g=0.1005$, both in eV per $10^{12}$ cm⁻². The denominator stays positive here. The degenerate estimate should not be extended to the band tail.

## The model beside a real channel

The parameters are round values in the rough regime of a GaN monolayer. Bulk GaN has a gap of about 3.4 eV and an electron mass near 0.2; confinement is expected to widen the gap, and the hole mass here is a rough choice. The oxide resembles a thin alumina film. Among the effects sized here, interface traps change the 3 V density most. A rough density of $10^{12}$ cm⁻² eV⁻¹, neutral at midgap, adds $2/9.95=0.20$ V between midgap and the edge. With $C=9.05$, this removes about $1.8\times10^{12}$ cm⁻² from the channel, or 20%. Exchange would raise the density by about 14% to first order. A layer 0.3 nm thick with permittivity 5 adds 3.6% to $1/C_g$ and lowers the density by about 3%. The band filling is 2% of the gap, so nonparabolicity should be modest. The oxide field, 1.8 MV/cm, is below the rough breakdown range of several MV/cm for good films. For a 2 eV barrier, a tunnelling mass of 0.3 and $10^{15}$ attempts per second, the leakage is of order $10^{-6}$ A/cm², with an exponential dependence on the barrier.

Traps also put states in the gap, which might be expected to cure the direct update. At this density they help only for targets near a band edge, such as 1.9 V, where the loop from the doped start now converges. Deeper in the gap they do not: with a 0.5 V target, the loop still ends in a two-cycle. Most of the values quoted here are in the numerical output below.

## Computed values

```
gap 4.0 eV; masses: electron 0.25, hole 1.5 m_e; kT 0.02585 eV
oxide: 5.0 nm, relative permittivity 9.0
Dc = 104.43, Dv = 626.60, Cg = 9.9474 (1e12 cm^-2/eV)
gate capacitance = 1.5938 uF/cm2
intrinsic level = 0.0232 eV from midgap
tolerance on eV - mu = 1e-10 eV; direct loop limit 100 steps
Table: V (V); n (cm^-2); phi (eV); C (uF/cm2);
 steps: refill doped, refill neutral, direct doped, direct neutral
 1.0; 4.2862e-05; 1.00000; 2.6564e-16; 3, 1, fails, 18
 1.9; 4.6651e+10; 1.89531; 2.4294e-01; 6, 4, fails, 27
 2.0; 4.4324e+11; 1.95544; 9.7830e-01; 6, 6, 6, 26
 2.1; 1.1559e+12; 1.98380; 1.2515e+00; 5, 6, 4, 25
 2.5; 4.5885e+12; 2.03872; 1.4274e+00; 4, 5, 3, 22
 3.0; 9.0906e+12; 2.08614; 1.4506e+00; 3, 4, 2, 21
doped start: x = 1e13 cm^-2, phi = 2.0951 eV
refill path to 3 V from neutral, phi (eV):
 0.023160 3.000000 2.086968 2.086140 2.086140
most refill steps, 121 targets x 3 starts: 9
most refill steps, honeycomb lattice: 10
lattice: hopping 2.0 eV, mesh 60 x 60
quadratic error constant at edge = 8.123 1/eV
direct growth factor at phi = 1 eV, V = 3 V: 78.363
 Fermi-level rise in that step = 0.1127 eV
direct two-cycle, midgap target, x (1e12 cm^-2):
 300 K: -18.1618, 19.2018
 30 K: -18.1646, 19.5839
 low-T formula: -18.1646, 19.5840
first converging direct target above 1.9 V: 1.988 V
cell area = 0.08868 nm2; valence electrons 8
excess per cell at 3 V = 0.008062 electrons
half rounding unit of total = 8.882e-16 electrons
 excess electrons lost for phi from neutral to 1.2600 eV
Neglected effects at 3 V:
 oxide field = 1.828 MV/cm; drop = 0.9139 V
 exchange shift = -0.1386 eV; permittivity 5.0
 exchange: first-order density change = 13.8 %
 thickness 0.3 nm, permittivity 5.0: 1/Cg +3.60 %
 barrier 2.0 eV, mass 0.3 m_e, attempts 1e+15 1/s
 transmission = 8.28e-16; leakage = 1.21e-06 A/cm2
 filling above edge / gap = 2.15 %
 filling above edge / kT = 3.33
 traps 1e12 cm^-2/eV: midgap-to-edge +0.201 V
 direct loop with traps, V = 0.5 V: fails
```
